# Friedel oscillations around an impurity

An impurity in an electron gas leaves a density disturbance whose leading term at large distance $r$ oscillates with wavenumber $2k_F$ and falls as $r^{-3}$. This page derives that term from the scattering phase shifts, adds temperature, and evaluates it for a free-electron model of Mg in Al.

## Premises and conventions

1. The electrons are independent, have mass $m$ and two degenerate spin states, and move in zero potential away from the impurity.
2. The impurity potential is spherically symmetric and vanishes for $r>a$.
3. The phase shifts $\delta_l(k)$ vanish for $l>L$, with $L$ finite. They are smooth in $k$.
4. There is no bound state or resonance at zero energy. Then
$$g_l(k)\equiv e^{2i\delta_l(k)}-1=k^{2l+1}\times(\text{a smooth function of }k),\qquad k\ge 0 .$$
5. The chemical potential $\mu>0$ is the same with and without the impurity, and $k_F$ is defined by $\mu=\hbar^2k_F^2/2m$. The Fermi velocity is $v_F=\hbar k_F/m$.

The symbol $\delta n(r)$ means the electron number density with the impurity minus that without it. The corresponding charge density is $-e\,\delta n$, with $e>0$.

## Step 1: density from partial waves

For $r>a$ the radial function is a combination of spherical Bessel functions,
$$R_l(k,r)=\cos\delta_l\,j_l(kr)-\sin\delta_l\,y_l(kr)\;\to\;\frac{\sin(kr-l\pi/2+\delta_l)}{kr}\quad(r\to\infty),$$
which fixes the sign convention of $\delta_l$.

To count and normalise the states, enclose the system in a sphere of radius $B$ on which the wave function vanishes. For large $B$:

- The boundary condition is $kB-l\pi/2+\delta_l=\text{integer}\times\pi$, so the number of radial states per unit $k$ tends to $B/\pi$.
- The norm is $\int_0^B r^2R_l^2\,dr\to B/(2k^2)$, because $\sin^2$ averages to $1/2$.
- Summing $|Y_{lm}|^2$ over $m$ gives $(2l+1)/4\pi$, and spin gives a factor 2.

The weight of $R_l^2$ in the density is therefore
$$2\cdot\frac{2l+1}{4\pi}\cdot\frac{2k^2}{B}\cdot\frac{B}{\pi}=\frac{(2l+1)k^2}{\pi^2}.$$
The radius $B$ has dropped out. Subtracting the host, for which $R_l=j_l$, gives at zero temperature
$$\delta n(r)=\frac{1}{\pi^2}\sum_l(2l+1)\int_0^{k_F}k^2\left[R_l^2-j_l^2(kr)\right]dk+(\text{bound states}).$$
Bound states have negative energy, so their density decays exponentially outside $a$. They do not contribute to any inverse power of $r$.

## Step 2: isolate the oscillating part

Let $h_l=j_l+iy_l$. For real $k$, $R_l=\mathrm{Re}(e^{i\delta_l}h_l)$ and $j_l=\mathrm{Re}\,h_l$. The identity $(\mathrm{Re}\,z)^2=\tfrac12|z|^2+\tfrac12\mathrm{Re}\,z^2$ applies to both. The two terms $\tfrac12|h_l|^2$ cancel, which leaves
$$R_l^2-j_l^2=\tfrac12\,\mathrm{Re}\left[g_l(k)\,h_l(kr)^2\right].$$

The function $h_l$ has the finite expansion
$$h_l(x)=(-i)^{l+1}\frac{e^{ix}}{x}\sum_{p=0}^{l}\frac{i^p\,(l+p)!}{p!\,(l-p)!\,(2x)^p}.$$
Its square is
$$h_l(x)^2=(-1)^{l+1}\frac{e^{2ix}}{x^2}\sum_{p=0}^{2l}\frac{c_p}{x^p},\qquad c_0=1,$$
with constants $c_p$ that depend on $l$. Apart from the bound states,
$$\delta n(r)=\frac{1}{2\pi^2}\sum_l(2l+1)(-1)^{l+1}\,\mathrm{Re}\sum_{p=0}^{2l}\frac{c_p}{r^{2+p}}\int_0^{k_F}\frac{g_l(k)}{k^p}\,e^{2ikr}\,dk .$$

## Step 3: the Fermi edge gives the leading term

By premise 4, $G_p(k)=g_l(k)/k^p$ is smooth and vanishes at $k=0$ for every $p\le 2l$. Integrate by parts:
$$\int_0^{k_F}G_p\,e^{2ikr}dk=\frac{G_p(k_F)\,e^{2ik_Fr}}{2ir}-\frac{1}{2ir}\int_0^{k_F}G_p'\,e^{2ikr}dk .$$
A second integration by parts shows that the last term is $O(r^{-2})$. The term $p=0$ therefore supplies the order $r^{-3}$ in the density, and all terms with $p\ge1$ are $O(r^{-4})$.

At the Fermi edge
$$\frac{g_l(k_F)}{2i}=e^{i\delta_l}\sin\delta_l .$$
Inserting this and taking the real part gives

$$\boxed{\;\delta n(r)=-\frac{1}{2\pi^2r^3}\sum_l(2l+1)(-1)^l\sin\delta_l\,\cos(2k_Fr+\delta_l)+O(r^{-4})\;}$$

with $\delta_l=\delta_l(k_F)$.

**Amplitude and phase.** Define $A\ge0$ and $\eta$ by
$$A\,e^{i\eta}=\sum_l(2l+1)(-1)^l\,e^{i\delta_l}\sin\delta_l .$$
The leading term becomes
$$\delta n(r)\simeq-\frac{A}{2\pi^2r^3}\cos(2k_Fr+\eta).$$
Since $P_l(-1)=(-1)^l$, the sum equals $k_F$ times the scattering amplitude at angle $\pi$. The oscillation thus measures backscattering at the Fermi energy.

**Check with a hard core.** For an impenetrable sphere of radius $a$, the $l=0$ phase shift is $\delta_0=-ka$. Its contribution can be integrated directly:
$$\frac{1}{\pi^2r^2}\int_0^{k_F}\left[\sin^2k(r-a)-\sin^2kr\right]dk=\frac{1}{2\pi^2r^2}\left[\frac{\sin2k_Fr}{2r}-\frac{\sin2k_F(r-a)}{2(r-a)}\right].$$
Replacing $r-a$ by $r$ in the last denominator changes the result at order $r^{-4}$. The difference of sines then gives
$$\frac{\sin(k_Fa)\cos(2k_Fr-k_Fa)}{2\pi^2r^3},$$
which is the $l=0$ term of the boxed formula, including its sign.

## Step 4: finite temperature

Let $\delta n_0(r;E)$ be the zero-temperature result with Fermi energy $E$, and let $f$ be the Fermi function. Each energy level is occupied with weight $f(E)$. Integrating by parts over energy gives
$$\delta n(r,T)=\int dE\left(-\frac{\partial f}{\partial E}\right)\delta n_0(r;E).$$

Take $r\to\infty$ with $rT$ fixed, and write $E=\mu+xk_BT$. At fixed $x$, $E-\mu$ is of order $1/r$, so:

- The phase is $2k(E)r=2k_Fr+2rxk_BT/(\hbar v_F)+O(1/r)$.
- The phase shifts differ from their values at $k_F$ by $O(1/r)$.
- Energies a fixed distance from $\mu$ have a weight exponentially small in $\mu/k_BT$, hence in $r$.

The leading oscillation is therefore averaged with
$$I(q)=\int_{-\infty}^{\infty}\frac{e^{iqx}}{4\cosh^2(x/2)}\,dx,\qquad q=\frac{2rk_BT}{\hbar v_F}.$$

To evaluate $I$, integrate around the rectangle between $\mathrm{Im}\,x=0$ and $\mathrm{Im}\,x=2\pi$. The denominator has period $2\pi i$, so the upper side contributes $-e^{-2\pi q}I$. The vertical sides vanish as they move to infinity. Near the enclosed double pole, $x=i\pi+y$, the integrand is
$$-\frac{e^{-\pi q}(1+iqy+\dots)}{y^2}\,(1+O(y^2)),$$
so the residue is $-iq\,e^{-\pi q}$. Hence
$$I\,(1-e^{-2\pi q})=2\pi q\,e^{-\pi q},\qquad I=\frac{\pi q}{\sinh\pi q}.$$

This is real and independent of $l$. The leading zero-temperature term is multiplied by
$$\boxed{\;\frac{s}{\sinh s},\qquad s=\frac{2\pi k_BT\,r}{\hbar v_F}=\frac{r}{\ell_T},\qquad \ell_T=\frac{\hbar v_F}{2\pi k_BT}\;}$$
The factor tends to 1 for $s\to0$ and to $2s\,e^{-s}$ for large $s$.

## Illustration: a model of Mg in Al

Replace the Al host by free electrons of mass $m_e$ with an assumed $k_F=$ 17.5 $\mathrm{nm^{-1}}$. The model assumes 3 conduction electrons per Al atom and 2 per Mg atom. The Mg potential is assumed to vanish beyond $a=$ 0.3 nm, and only $l=0$ and $l=1$ are assumed to scatter.

For a fully screened impurity, the Friedel sum rule relates the phase shifts at $k_F$ to the difference $Z$ in conduction electrons, impurity minus host. With the convention $\delta_l\to0$ for $k\to\infty$ it reads
$$Z=\frac{2}{\pi}\sum_l(2l+1)\,\delta_l(k_F).$$
Here $Z=-1$, so $\delta_0=-\pi/2-3\delta_1$. With an assumed $\delta_1=$ −0.3 rad, this gives $\delta_0=$ −0.671 rad.

The sum over partial waves is
$$A\,e^{i\eta}=e^{i\delta_0}\sin\delta_0-3\,e^{i\delta_1}\sin\delta_1 ,$$
from which $A=$ 0.381 and $\eta=$ 0.333 rad. The oscillation has period $\pi/k_F=$ 0.180 nm.

At $T=$ 300 K the model has $v_F=$ 2.03 × 10⁶ m/s and $\ell_T=$ 8.21 nm. The envelope of the leading term is $A/(2\pi^2r^3)$ at zero temperature and is multiplied by $s/\sinh s$ at temperature $T$:

| $r$ (nm) | envelope at $T=0$ ($\mathrm{nm^{-3}}$) | $s/\sinh s$ | envelope at $T$ ($\mathrm{nm^{-3}}$) |
|---|---|---|---|
| 1 | 0.0193 | 0.998 | 0.0193 |
| 3 | 7.15 × 10⁻⁴ | 0.978 | 6.99 × 10⁻⁴ |
| 10 | 1.93 × 10⁻⁵ | 0.790 | 1.52 × 10⁻⁵ |

With the cosine and the thermal factor, the leading term at temperature $T$ is
$$\delta n(r,T)\simeq-\frac{A}{2\pi^2r^3}\,\frac{s}{\sinh s}\,\cos(2k_Fr+\eta).$$
At $r=$ 1 nm it equals 0.0138 $\mathrm{nm^{-3}}$.